# The Capacitance Window for Stable Gain in a Ferroelectric Gate Stack

## What goes wrong

Put a ferroelectric film with negative capacitance into a transistor gate and ask for surface-potential gain. For the silicon stack worked out below, a 5 nm film does have negative capacitance and is stable, yet the surface potential moves by only 0.96 mV per millivolt of gate voltage. A 120 nm film of the same material, put into the usual capacitor-divider formula, gives a gain of about $-5.5$. That number describes no working state, because the equilibrium it belongs to is unstable. A useful film lies between two limits, one set by gain and one by stability.

## Stage 1: three linear capacitors

Start with three elements in series: the film, an oxide and a semiconductor, with capacitances per area $C_F$, $C_{ox}$ and $C_s$. They carry the same charge per area $Q$ on the gate side, positive when the semiconductor is depleted of holes. Trapped charge and leakage are absent, the drain bias is zero, and $V$ is the gate voltage measured from flat band. The drop across the semiconductor is the surface potential $\psi_s$.

A source that holds $V$ fixed does work $QV$ when it delivers charge $Q$. The function to be minimized is therefore the stored energy less this work:
$$G(Q)=\frac{Q^2}{2C_F}+\frac{Q^2}{2C_{ox}}+\frac{Q^2}{2C_s}-QV .$$
Setting $dG/dQ=0$ gives the voltage sum $V=Q/C_F+Q/C_{ox}+Q/C_s$. The second derivative is
$$D=\frac1{C_F}+\frac1{C_{ox}}+\frac1{C_s},$$
and the equilibrium is a minimum if $D>0$. At $D=0$ the linear response diverges, so that point is excluded.

The voltage sum also gives $dV=D\,dQ$, while $d\psi_s=dQ/C_s$. The gain is
$$A=\frac{d\psi_s}{dV}=\frac{1/C_s}{D}.$$
Take $C_{ox},C_s>0$. Once $D>0$, multiplying $A>1$ by $D$ keeps the inequality:
$$\frac1{C_s}>\frac1{C_F}+\frac1{C_{ox}}+\frac1{C_s}
\quad\Longleftrightarrow\quad \frac1{C_F}<-\frac1{C_{ox}} .$$
So $C_F$ must be negative, with $|C_F|<C_{ox}$. For negative $C_F$, the condition $D>0$ reads $1/|C_F|<1/C_{ox}+1/C_s$. Together,
$$\boxed{\;C_{MOS}\equiv\frac{C_{ox}C_s}{C_{ox}+C_s}<|C_F|<C_{ox}\;}$$

The two edges mean different things. At the upper edge the film's voltage change cancels that of the oxide, so $\psi_s$ follows $V$ one to one whatever $C_s$ is. At the lower edge the film cancels the oxide and the semiconductor together, and the gain diverges.

**Two limits.** If the oxide is removed, $C_{ox}\to\infty$, the upper edge disappears and any $|C_F|>C_s$ gives gain. If instead $C_s\to\infty$, then $C_{MOS}\to C_{ox}$ and the window closes. The second limit returns in strong inversion.

## Stage 2: a film with polarization

A real film has an internal variable, its polarization $P$, here uniform and normal to the film. Could the film be unstable internally even when $D>0$? Take the energy per area
$$G(P,Q)=t_F\left[aP^2+bP^4+\frac{(Q-P)^2}{2\varepsilon_b}\right]+\frac{Q^2}{2C_{ox}}+\int_0^Q\psi_s\,dQ'-QV ,$$
with thickness $t_F$, $a<0$ and $b>0$. The displacement in the film equals $Q=\varepsilon_bE_F+P$, where $\varepsilon_b$ is the permittivity of the non-ferroelectric background. The third film term is thus the field energy $\varepsilon_bE_F^2/2$.

Stationarity in $P$, then in $Q$, gives
$$2aP+4bP^3=\frac{Q-P}{\varepsilon_b}=E_F,\qquad V=t_FE_F+\frac{Q}{C_{ox}}+\psi_s .$$
Let $\kappa=dE_F/dP=2a+12bP^2$. Then $dQ=dP+\varepsilon_b\,dE_F=(1+\varepsilon_b\kappa)\,dP$, and the film voltage changes by $t_F\kappa\,dP$. Hence
$$\frac1{C_F}=\frac{t_F\,\kappa}{1+\varepsilon_b\kappa}.$$

For stability, list the second derivatives:
$$G_{PP}=\frac{t_F(1+\varepsilon_b\kappa)}{\varepsilon_b},\quad G_{PQ}=-\frac{t_F}{\varepsilon_b},\quad G_{QQ}=\frac{t_F}{\varepsilon_b}+\frac1{C_{ox}}+\frac1{C_s}.$$
Completing the square in the second variation gives
$$G_{PP}\Big(\delta P+\frac{G_{PQ}}{G_{PP}}\delta Q\Big)^2+\Big(G_{QQ}-\frac{G_{PQ}^2}{G_{PP}}\Big)\delta Q^2 .$$
Both coefficients must be positive. The film part of the second one is
$$\frac{t_F}{\varepsilon_b}-\frac{t_F}{\varepsilon_b(1+\varepsilon_b\kappa)}=\frac{t_F\kappa}{1+\varepsilon_b\kappa}=\frac1{C_F},$$
so that coefficient is $D$ again. The new condition is $1+\varepsilon_b\kappa>0$. It follows from $C_F<0$: the numerator and denominator of $1/C_F$ must then differ in sign, and $\kappa>0$ would make both positive. What remains is $-1/\varepsilon_b<\kappa<0$. The boxed window therefore stands unchanged, with
$$|C_F|=\frac{\varepsilon_F}{t_F},\qquad \varepsilon_F=\frac1{|\kappa|}-\varepsilon_b .$$

This was tested on 4000 random stacks in dimensionless units, with $\kappa$ of either sign. The lowest Hessian eigenvalue and the linear response were computed for each. Stable gain above 1 occurred in the 192 stacks inside the window and in no other.

**Limit of large background.** As $\varepsilon_b$ approaches $1/|\kappa|$, $|C_F|$ tends to zero and falls below $C_{MOS}$. The background is a positive capacitor in parallel with the polarization, and it uses up part of the negative range.

## Stage 3: numbers and a window in thickness

With $|C_F|=\varepsilon_F/t_F$, the window becomes
$$\frac{\varepsilon_F}{C_{ox}}<t_F<\varepsilon_F\left(\frac1{C_{ox}}+\frac1{C_s}\right).$$

The film parameters are round values in the rough range of hafnium-zirconium oxide: remanent polarization $P_r=15$ µC/cm², coercive field $E_c=1.2$ MV/cm and $\varepsilon_b=20\,\varepsilon_0$. Zero field at $P_r$ requires $a=-2bP_r^2$. The field has its extremum where $\kappa=0$, at $P=P_r/\sqrt3$, with size $4|a|P_r/(3\sqrt3)$. Equating this to $E_c$ gives
$$|a|=\frac{3\sqrt3\,E_c}{4P_r}=1.039\times10^{9}\ \text{m/F},\qquad b=\frac{|a|}{2P_r^2}.$$

The oxide is 1 nm of SiO₂, so $C_{ox}=3.453$ µF/cm². The semiconductor is silicon with $N_A=10^{18}$ cm⁻³ acceptors at 300 K. In Boltzmann statistics, with $u=\psi/V_t$, $V_t=kT/q=25.85$ mV and $r=(n_i/N_A)^2$, Poisson's equation is
$$\psi''=\frac{qN_A}{\varepsilon_s}\left[1-e^{-u}+r(e^{u}-1)\right].$$
Multiply by $\psi'$ and integrate from the neutral bulk, where $\psi$ and $\psi'$ vanish. Since $Q=\varepsilon_s|\psi'|$ at the surface for $\psi_s>0$,
$$Q^2=2\varepsilon_sqN_AV_t\,f(u_s),\qquad f=e^{-u}+u-1+r(e^u-u-1).$$
Differentiating, $C_s=dQ/d\psi_s=\varepsilon_sqN_Af'(u_s)/Q$. It is positive on both sides of flat band, because $f'$ and $Q$ change sign together.

Choose $\psi_s=0.80$ V, below the usual threshold value of 0.95 V, and hold it fixed while $t_F$ varies. Then $Q=0.507$ µC/cm² and $C_s=0.328$ µF/cm². A direct boundary-value solution of Poisson's equation gives the same $C_s$ to these digits. The film has $P=0.801$ µC/cm² and $\kappa=-2.061\times10^9$ m/F, so
$$\varepsilon_F=(4.853-1.771)\times10^{-10}=3.082\times10^{-10}\ \text{F/m}.$$
The capacitance window is
$$0.300<|C_F|<3.453\ \text{µF/cm}^2,$$
and the thickness window is $8.9<t_F<103$ nm.

Both edges were also found without the capacitance formulas. The Hessian of the energy, taken by finite differences, becomes singular at 102.8 nm. Polarization dynamics with damping, run to rest after gate steps of $\pm0.5$ mV, gives unit gain at 8.93 nm.

Dropping the background permittivity, and taking $\kappa$ at $P=0$, would put the lower edge at 13.9 nm. That is more than half as large again as the correct value, so $\varepsilon_b$ cannot be treated as a detail here.

The gain is easiest to read in the form
$$A=\frac{1}{1-\dfrac{C_s}{C_{ox}}\left(\dfrac{t_F}{t_{low}}-1\right)},\qquad t_{low}=\frac{\varepsilon_F}{C_{ox}} .$$
It follows from $A=1/[1+C_s(1/C_{ox}-1/|C_F|)]$ with $C_{ox}/|C_F|=t_F/t_{low}$. Here $C_s/C_{ox}=0.095$, so a film slightly thicker than $t_{low}$ earns little:

| $t_F$ (nm) | Gain | Swing (mV/dec) | Equilibria at this $V$ |
|---|---|---|---|
| 5 | 0.960 | 63.1 | 1 |
| 10 | 1.012 | 59.9 | 1 |
| 20 | 1.134 | 53.4 | 5 |
| 60 | 2.19 | 27.6 | 5 |
| 120 | unstable | – | 3 |

Without the film the gain is 0.913. The 5 nm film thus recovers part of the loss in the oxide but cannot overcome it. In the 120 nm film, gate steps of $\pm0.5$ mV drive the surface potential more than 50 mV away.

## Stage 4: from gain to swing

The swing in the table is the gate voltage per decade of inversion charge, calculated with classical electrons. Is it simply $\ln(10)V_t/A$? The electron density per area is
$$N=\int n(\psi)\,\frac{d\psi}{E(\psi)},\qquad n\propto e^{\psi/V_t}.$$
The integrand is concentrated within a few $V_t$ of the surface, so to leading order $N\propto e^{\psi_s/V_t}/E_s$, with surface field $E_s=Q/\varepsilon_s$. Therefore
$$\frac{d\ln N}{d\psi_s}\approx\frac1{V_t}-\frac{C_s}{Q}.$$
The relative correction is $V_tC_s/Q=0.02585\times0.3283/0.5070=0.0167$. The swing becomes
$$S\approx\frac{59.53}{(1-0.0167)A}\approx\frac{60.5}{A}\ \text{mV/dec}.$$
For 10 nm this gives 59.8, against 59.9 from the integrated charge. The 10 nm film has gain above 1 and still misses the thermal value of 59.5 mV/dec. At this operating point, with classical electrons, the gain must exceed about 1.018 to beat it (1.017 at leading order). Quantization of the channel raises this threshold, as Stage 5 shows. This is the swing of the charge; a drain current also contains mobility and drain-bias effects.

## Stage 5: letting the bias vary

Five equilibria at one gate voltage show that the window is a local statement. To compare them, let $P$ relax at each $Q$. Since $1+\varepsilon_b\kappa\ge1-2|a|\varepsilon_b=0.63$ for every $P$, $Q$ rises steadily with $P$ and each $Q$ has exactly one $P$. Then $dG/dQ=V(Q)-V_0$ at applied voltage $V_0$, and
$$G(Q)-G(Q_0)=\int_{Q_0}^{Q}\left[V(Q')-V_0\right]dQ' .$$
For the 20 nm film another state, at $Q=6.4$ µC/cm², lies 11 mJ/m² lower. For the 60 nm film the lowest state is 414 mJ/m² lower, at $Q=-12$ µC/cm². In this model the attractive gain of 2.19 therefore belongs to a metastable state. The two lower states carry oxide fields of about 18 and 35 MV/cm, above breakdown, so a real stack would fail before settling into them. How long it would survive depends on a barrier that was not calculated.

A sweep is free of hysteresis in this model if $dV/dQ=D>0$ at every charge, since each $V$ then has one equilibrium. Every bias must respect the upper thickness edge. In strong inversion $f\approx re^u$, so $Q\propto e^{u/2}$ and $C_s\approx Q/(2V_t)$; accumulation gives the same law with $|Q|$. The capacitance grows, $C_{MOS}$ approaches $C_{ox}$, and the second limit of Stage 1 appears. The window does not close at $t_{low}$, however, because $|\kappa|=2|a|(1-3P^2/P_r^2)$ falls with charge and raises $\varepsilon_F$.

Minimizing the upper edge over bias gives 11.3 nm on the inversion side and 10.9 nm on the accumulation side. The smaller value governs a full sweep. Both minima occur at surface carrier densities of 1.5 to $1.8\times10^{20}$ cm⁻³, above the effective band density of states, so Boltzmann statistics is outside its range there. Fermi-Dirac statistics without quantization raises the limits to about 12.3 nm (inversion) and 11.6 to 11.9 nm (accumulation, for $N_V$ from 3.1 to $1.8\times10^{19}$ cm⁻³), where the gain is about 1.03. As a test, the curve $V(Q)$ with Boltzmann carriers rises throughout for a film 1% thinner than the Boltzmann limit of 10.9 nm and has a falling part for one 1% thicker, over $|Q|<30$ µC/cm².

With Boltzmann carriers, the range with gain at $\psi_s=0.80$ V and no hysteresis in the full sweep is thus 8.9 to 10.9 nm, instead of 8.9 to 103 nm. At its end the gain is 1.021, or a swing of about 59.3 mV/dec. At this operating point and with Boltzmann statistics throughout, a hysteresis-free film improves on the thermal swing by at most about 0.2 mV/dec (0.7 to 0.9 mV/dec with the Fermi-Dirac thickness limit), and the 10 nm film does not improve on it at all. Quantization changes both the thickness limit and the gain needed, as estimated below.

The 20 nm film shows what happens beyond the limit. On an upward sweep it loses stability at $\psi_s=1.01$ V and $V=0.78$ V. On the way down it returns to depletion at $V=0.25$ V, a hysteresis of 0.53 V. A full sweep also has a second loop, between accumulation and depletion, about 0.7 V wide. After the jump into inversion the charge would be 6.9 µC/cm² and the oxide field 20 MV/cm. That is above the breakdown field of SiO₂, which is roughly 10 MV/cm, so the calculated upper branch is not a usable device state.

**Correction for a quantized channel.** Classical electrons crowd against the oxide more closely than quantum mechanics permits. For an estimate, take a (100) surface, whose two lowest valleys have $m_z=0.916\,m_e$ and in-plane mass $0.19\,m_e$, and keep the lowest subband with density profile $\tfrac12\beta^3z^2e^{-\beta z}$ and a fixed depletion density $N_{dep}$. Its energy above the surface band edge is
$$E_0=\frac{\hbar^2\beta^2}{8m_z}+\frac{q^2}{\varepsilon_s\beta}\left(3N_{dep}+\frac{33}{16}N\right).$$
The 3 is $\beta\langle z\rangle$, and $33/16$ is $\beta$ times the mean of the smaller of two electron depths. Minimizing the total energy, which counts each electron pair once and so halves the $N$ term, gives
$$\beta^3=\frac{12m_zq^2}{\varepsilon_s\hbar^2}\left(N_{dep}+\frac{11}{32}N\right).$$
With the two-dimensional density of states $g_{2D}$, the Fermi level lies $kT\ln(e^{N/g_{2D}kT}-1)$ above the subband. A change of $N$ shifts $q\psi_s$ by the change of these two energies, which yields $C_s$. At $N=5\times10^{12}$ cm⁻² the variational $E_0$ is 3% above the diagonalized value in the same potential.

The inversion-side limit rises from 11.3 to about 14 nm, reached at $N=4.6\times10^{12}$ cm⁻² with $C_s=7.0$ µF/cm². Higher subbands are left out, and so is the corresponding correction for holes. The accumulation limit of 10.9 nm therefore remains a classical number. Degeneracy is negligible at the operating point itself: its classical electron density is $1.5\times10^8$ cm⁻², far below the scale $g_{2D}kT=4.1\times10^{12}$ cm⁻², and quantization lowers it further.

Quantization does change the swing there. With so few electrons, $N\propto e^{(q\psi_s-E_0)/kT}$. Setting $N\to0$ in the formulas above gives $E_0=3\hbar^2\beta^2/(8m_z)\propto N_{dep}^{2/3}$, where now $N_{dep}\approx Q/q$ follows the bias. Therefore
$$\frac{d\ln N}{d\psi_s}\approx\frac1{V_t}\left[1-\frac23\,\frac{E_0}{q}\,\frac{C_s}{Q}\right].$$
Here $E_0=0.115$ eV, so the correction is 0.050 instead of the classical 0.0167, and the gain must exceed about 1.05 to beat the thermal swing. The lowest subband holds only about three quarters of the electrons here. The higher subbands and the four-fold valleys, whose energies rise faster with the surface field, raise this threshold to about 1.06.

The gain of 1.021 at the classical 10.9 nm limit does not reach the threshold. Quantized holes would raise that limit, however. If it rose as far as the inversion-side value of about 14 nm, the gain there would be about 1.06, close to the threshold. These estimates therefore leave open whether a hysteresis-free film can beat the thermal swing at this operating point, but any improvement would be small.

## Stage 6: does the film stay uniform?

So far $P$ could change only as a whole. Now add a ripple $p\cos kx$, uniform through the thickness, and a gradient energy density $\tfrac g2|\nabla P|^2$. The ripple has no volume charge, since $\partial P/\partial z=0$, but it places a bound sheet charge of amplitude $p$ on the film-oxide interface. The charge at the metal gate is screened there.

The interface potential has amplitude $p/(Y_F+Y)$, where each $Y$ is flux per potential. Solutions of Laplace's equation vary as $\sinh kz$ and $\cosh kz$. The film, grounded at the gate, gives $Y_F=\varepsilon_bk\coth kt_F$. Treat the silicon as a depleted layer of width $w=\varepsilon_s/C_s$ grounded at its far edge, so $Y_s=\varepsilon_sk\coth kw$. Matching potential and flux at the oxide-silicon interface, and carrying the solution through the oxide, gives
$$Y=\varepsilon_{ox}k\,\frac{Y_s+\varepsilon_{ox}k\tanh kt_{ox}}{\varepsilon_{ox}k+Y_s\tanh kt_{ox}} .$$
Averaging $\cos^2kx$ to one half, the energy per area is
$$\frac{t_Fp^2}{4}\left[\kappa+gk^2+S(k)\right],\qquad S(k)=\frac1{t_F(Y_F+Y)} .$$

**Long-wave limit.** As $k\to0$, $Y_F\to\varepsilon_b/t_F$ and $Y\to C_{MOS}$, so $S(0)=1/(\varepsilon_b+t_FC_{MOS})$. Then $\kappa+S(0)>0$ means $t_FC_{MOS}<1/|\kappa|-\varepsilon_b$, which is $C_{MOS}<|C_F|$. The uniform stability edge is recovered.

**Short-wave limit.** For large $k$, $S\to1/[t_Fk(\varepsilon_b+\varepsilon_{ox})]\to0$. Alternating charges screen one another, and the oxide no longer stabilizes the film. With $g=0$ any state with $\kappa<0$ would break into domains, including one inside the boxed window.

Stability against these ripples requires $g>(|\kappa|-S)/k^2$ at every $k$. For the 10 nm film the most demanding wavelength is 21 nm, and $g$ must exceed $7.4\times10^{-9}$ m³/F. Expressed as a length, $\sqrt{g/|\kappa|}$ must exceed 1.9 nm. This is a necessary condition, not a sufficient one. If the ripple may also vary through the thickness, with free ends, the requirement rises to about $1.1\times10^{-8}$ m³/F, or 2.3 nm.

## Beside a real gate stack

Hafnium-zirconium oxide can be ferroelectric in films about 10 nm thick, so a thickness of 10 nm is realistic. The 60 and 120 nm films serve only to show the upper part of the window and what lies beyond it. The polarization, coercive field and background permittivity are rough, and the background value moves the window strongly. A measured coercive field is also usually set by domain nucleation and wall motion, so it can lie well below the uniform switching field that fixes $a$ in this model.

The most exposed assumption is the single domain. If $\sqrt{g/|\kappa|}$ were about one lattice spacing, roughly 0.5 nm, $g$ would be only $(0.5/1.9)^2\approx7\%$ of the minimum found above for the 10 nm film. The uniform state would then be unstable, and the calculated gain would not apply to it.

Charge can also leak onto the film-oxide interface. For a 3.1 eV barrier and a tunnelling mass of $0.4\,m_e$, the exponential factor for tunnelling through 1 nm of oxide is about $10^{-5}$. With an attempt rate $E_0/h$, this puts the escape time of an inversion electron at the order of nanoseconds, if empty interface states are available. The equal-charge condition of Stage 1 could then fail during a slow sweep.

A design rule therefore needs all its conditions: $|C_F|$ inside the window at the operating point, $D>0$ at every bias of the sweep, a film stiff enough to remain uniform, an oxide field below breakdown, and negligible interface charging. To beat the thermal swing, the gain must also exceed a threshold above 1, estimated at about 1.06 for the quantized channel with all subbands at this operating point. The numerical output follows.

## Calculated quantities

```
temperature 300 K, thermal voltage 25.852 mV
thermal swing ln(10)kT/q = 59.53 mV/dec
remanent polarization 15.0 uC/cm2, coercive field 1.20 MV/cm
relative permittivities: film background 20.0, oxide 3.9, silicon 11.7
oxide thickness 1.0 nm, doping 1.0e+18 cm^-3, n_i 1.0e+10 cm^-3
Landau a = -1.0392e+09 m/F, b = 2.3094e+10 m^5/(F C^2)
random stacks inside window: 192 of 4000
operating surface potential 0.80 V, 2*phi_B 0.952 V
gate charge Q 0.5070 uC/cm2, polarization P 0.8009 uC/cm2
kappa -2.0607e+09 m/F, 1+eps_b*kappa 0.6351
film field -0.1660 MV/cm, oxide field 1.468 MV/cm
eps_F/eps_0 = 34.807
C_s 0.3283 uF/cm2 (Poisson solver 0.3283 uF/cm2)
window for |C_F|: 0.2998 to 3.4531 uF/cm2
window for t_F: 8.925 to 102.80 nm (formula)
window for t_F: 8.925 to 102.80 nm (dynamics, energy)
lower t_F edge if eps_b is dropped: 13.93 nm
no ferroelectric: gain 0.9132
t_F 5 nm: |C_F| 6.1638 uF/cm2, V 0.8638 V, gain 0.9599, swing 63.11 mV/dec
   equilibria 1, lowest energy rel. to this state -0.000 mJ/m2 at Q 0.51 uC/cm2
t_F 10 nm: |C_F| 3.0819 uF/cm2, V 0.7808 V, gain 1.0116, swing 59.88 mV/dec
   equilibria 1, lowest energy rel. to this state -0.000 mJ/m2 at Q 0.51 uC/cm2
t_F 20 nm: |C_F| 1.5410 uF/cm2, V 0.6148 V, gain 1.1338, swing 53.43 mV/dec
   equilibria 5, lowest energy rel. to this state -11.257 mJ/m2 at Q 6.36 uC/cm2
t_F 60 nm: |C_F| 0.5137 uF/cm2, V -0.0491 V, gain 2.1933, swing 27.62 mV/dec
   equilibria 5, lowest energy rel. to this state -414.389 mJ/m2 at Q -12.11 uC/cm2
t_F 120 nm: |C_F| 0.2568 uF/cm2, V -1.0450 V, unstable
   equilibria 3, lowest energy rel. to this state -1224.662 mJ/m2 at Q -13.83 uC/cm2
fold-free t_F: inversion side 11.26 nm, accumulation side 10.85 nm
gain at the fold-free limit 1.0210
20 nm film folds at psi 1.0118 V, V 0.7783 V, Q 0.642 uC/cm2
20 nm film returns at V 0.249 V, hysteresis 0.530 V
after the jump: Q 6.90 uC/cm2, oxide field 20.0 MV/cm
ripple, 10 nm film: needed g 7.387e-09 m^3/F, wavelength 21.48 nm
ripple: needed length sqrt(g/|kappa|) 1.893 nm
inversion density at operating point 1.479e+08 cm^-2
degeneracy scale (lowest subband) 4.104e+12 cm^-2
subband energy at 5e12 cm^-2: variational 0.1956 eV, diagonalized 0.1892 eV
fold-free t_F, inversion side, one quantized subband 14.35 nm
   reached at N 4.63e+12 cm^-2, C_s 7.04 uF/cm2
oxide barrier 3.1 eV, tunnel mass 0.4 m_e, transparency 1.11e-05
rough electron escape time through oxide 3.03e-09 s
```
